# Critical Paraelectric Fraction of a Short-Circuited Ferroelectric Superlattice

## Question

A superlattice alternates ferroelectric layers (f, thickness $l_f$) and paraelectric layers (p, thickness $l_p$). Its period is $L=l_f+l_p$ and its paraelectric volume fraction is $x=l_p/L$. The polarisation $P_i$ points along the stacking axis $z$ and is uniform within each layer. Apart from field energy, layer $i$ has the energy density

$$f_i(P_i)=\tfrac12 a_iP_i^2+\tfrac14 b_iP_i^4,\qquad a_f<0<a_p,\quad b_i>0 .$$

The remaining dielectric response is a background permittivity $\epsilon_b$, so $D=\epsilon_bE_i+P_i$. There is no free charge inside the stack, and the electrodes are ideal and shorted. Write $w_f=1-x$, $w_p=x$ and $\langle u\rangle=w_fu_f+w_pu_p$.

The example uses round model parameters at 300 K. The quadratic coefficients follow $a_i=(T-T_i)/(\epsilon_0C_i)$, with $T_f=900$ K, $C_f=1.5\times10^5$ K, $T_p=30$ K and $C_p=0.8\times10^5$ K. Substrate strain is absorbed in $T_f$. Further, $b_f=1\times10^9$ and $b_p=7\times10^9$ J m⁵/C⁴, and $\epsilon_b=7\epsilon_0$.

**(a)** Find the layer fields and the energy per volume $F(P_f,P_p)$.

**(b)** Strong coupling makes $P_f=P_p$. Find the critical paraelectric fraction and its value.

**(c)** Release the constraint $P_f=P_p$. Find the threshold of the two-layer energy, its condition of validity, and the ratio $P_p/P_f$ at onset.

**(d)** Test both thresholds by numerical minimisation of $F$.

**(e)** A stack has five 0.4 nm cells of each material per period. Find its polarisation, internal fields and transition temperature.

**(f)** Let the polarisation vary as $\cos kx_\parallel$ in the plane, with gradient energy $\tfrac12g(\partial_\parallel P)^2$ and in-plane permittivities $\epsilon_{x,i}$. Above what period does a long lateral wave destabilise the nonpolar state before uniform polarisation does? Take $g=2\times10^{-10}$ J m³/C², $\epsilon_{x,f}=150\epsilon_0$ and $\epsilon_{x,p}=300\epsilon_0$.

**(g)** Judge the result for a real film 100 nm thick whose electrodes each have an effective screening length $\lambda=0.02$ nm.

## Model answers

### (a) Fields and energy

With no free charge at the interfaces, $D$ is the same in both layers. The short circuit requires $\langle E\rangle=0$. Averaging $D=\epsilon_bE_i+P_i$ therefore gives $D=\langle P\rangle$, and

$$E_f=\frac{D-P_f}{\epsilon_b}=-\frac{x(P_f-P_p)}{\epsilon_b},\qquad
E_p=\frac{D-P_p}{\epsilon_b}=\frac{(1-x)(P_f-P_p)}{\epsilon_b}.$$

If $P_f>P_p>0$, the field opposes the polarisation in f and supports it in p. The field energy per volume is

$$\frac{\epsilon_b}{2}\langle E^2\rangle=\frac{(1-x)x^2+x(1-x)^2}{2\epsilon_b}(P_f-P_p)^2=\frac{x(1-x)}{2\epsilon_b}(P_f-P_p)^2,$$

because $x+(1-x)=1$. A source at zero voltage does no work, so the energy to minimise is

$$F=(1-x)f_f(P_f)+xf_p(P_p)+\frac{x(1-x)}{2\epsilon_b}(P_f-P_p)^2. \tag{1}$$

The last term penalises unequal polarisations. It dominates when $1/\epsilon_b\gg|a_i|$, which is the meaning of strong coupling here.

### (b) Equal polarisations

Setting $P_f=P_p=P$ removes the coupling term:

$$F=\tfrac12\bar aP^2+\tfrac14\bar bP^4,\qquad \bar a=(1-x)a_f+xa_p,\quad \bar b=(1-x)b_f+xb_p .$$

Stationarity reads $P(\bar a+\bar bP^2)=0$. Since $\bar b>0$, a polar solution $P^2=-\bar a/\bar b$ exists for $\bar a<0$. Its energy, $-\bar a^2/4\bar b$, lies below that of $P=0$. The polar state vanishes at $\bar a=0$:

$$x_s=\frac{-a_f}{a_p-a_f}=\frac{|a_f|}{|a_f|+a_p}. \tag{2}$$

Equivalently, the largest paraelectric thickness is $l_p=l_f|a_f|/a_p$. A softer paraelectric (smaller $a_p$) can be made thicker. As $a_p\to0$, $x_s\to1$.

At 300 K, $a_f=-600/(\epsilon_0\,1.5\times10^5)=-4.518\times10^8$ m/F and $a_p=270/(\epsilon_0\,0.8\times10^5)=3.812\times10^8$ m/F. Hence

$$x_s=\frac{4.518}{4.518+3.812}=0.542 .$$

### (c) Independent polarisations

The second derivatives of (1) at zero polarisation are

$$H_{ff}=(1-x)\Big(a_f+\frac{x}{\epsilon_b}\Big),\quad H_{pp}=x\Big(a_p+\frac{1-x}{\epsilon_b}\Big),\quad H_{fp}=-\frac{x(1-x)}{\epsilon_b}.$$

In the determinant the terms $x(1-x)/\epsilon_b^2$ cancel:

$$\det H=x(1-x)\Big[a_fa_p+\frac{(1-x)a_f+xa_p}{\epsilon_b}\Big]=\frac{x(1-x)}{\epsilon_b}\,A,\qquad A=\bar a+\epsilon_ba_fa_p .$$

Since $H_{pp}>0$, the quadratic form is positive precisely when $A>0$. Solving $A=0$ for $x$ gives

$$x_{\rm free}=\frac{-a_f(1+\epsilon_ba_p)}{a_p-a_f}=x_s(1+\epsilon_ba_p). \tag{3}$$

Also $1-x_{\rm free}=a_p(1+\epsilon_ba_f)/(a_p-a_f)$, so the threshold lies below 1 only if $\epsilon_b|a_f|<1$. Otherwise the ferroelectric layer polarises even against its full depolarising field, at any $x<1$.

The quartic terms are positive. For $x\ge x_{\rm free}$ the quadratic part is non-negative, so $P_f=P_p=0$ is the global minimum. For $x<x_{\rm free}$ some direction lowers the energy. As $x$ rises to $x_{\rm free}$, the minimum must tend to the sole minimum there, which is zero, so the transition is continuous. If a negative $b_f$ made it discontinuous, (3) would mark only the stability limit of the nonpolar state.

The linearised equation of state is $a_iP_i=E_i=(D-P_i)/\epsilon_b$, so

$$P_i=\frac{D}{1+\epsilon_ba_i},\qquad \frac{P_p}{P_f}=\frac{1+\epsilon_ba_f}{1+\epsilon_ba_p}. \tag{4}$$

Here $\epsilon_b|a_f|=0.0280$ and $\epsilon_ba_p=0.0236$. The onset ratio is $0.9720/1.0236=0.950$, and $x_{\rm free}=0.5424\times1.0236=0.555$. The constrained threshold is lower because forcing equal polarisations can only raise the minimum energy.

The result can also be read as capacitors in series. Treat $D$ as a variable in $F=\langle f+(D-P)^2/2\epsilon_b\rangle$; minimising over $D$ restores $D=\langle P\rangle$. Inserting (4) into the quadratic terms instead gives

$$F_2=\tfrac12\langle a(1+\epsilon_ba)P^2\rangle=\tfrac12D^2\Big\langle\frac{a}{1+\epsilon_ba}\Big\rangle=\tfrac12D^2\Big\langle\frac1\epsilon\Big\rangle,\qquad \epsilon_i=\epsilon_b+\frac1{a_i}. \tag{5}$$

Over a common denominator, $\langle1/\epsilon\rangle=A/[(1+\epsilon_ba_f)(1+\epsilon_ba_p)]$. The threshold is thus $\sum_il_i/\epsilon_i=0$, with $\epsilon_f<0$.

### (d) Minimising the two-layer energy

Energy (1) was minimised over both polarisations by a quasi-Newton method from three starting points, for $x$ from 0.30 in steps of 0.01. Near a continuous transition $P_f^2$ falls smoothly to zero. A cubic polynomial for $x$ as a function of $P_f^2$ was therefore fitted to the last six points with $P_f>2$ µC/cm² and evaluated at $P_f=0$. No threshold formula enters this procedure.

| Background permittivity | $x$ from minimisation | $x$ from (3) |
|---|---|---|
| $7\epsilon_0$ | 0.5552 | 0.5552 |
| $0.7\epsilon_0$ | 0.5437 | 0.5437 |

The distance from $x_s=0.5424$ drops from 0.0128 to 0.0013 when $\epsilon_b$ is reduced tenfold. Minimisation thus confirms (3), and confirms (2) as its strong-coupling limit. At the actual $\epsilon_b$, (2) is 2.3% below the two-layer threshold.

### (e) The five-plus-five stack

Here $l_f=l_p=2.0$ nm, $L=4.0$ nm and $x=0.50$, so the stack is polar. With equal polarisations,

$$\bar a=\tfrac12(-4.518+3.812)\times10^8=-0.353\times10^8\ \text{m/F},\qquad \bar b=4.0\times10^9\ \text{J m}^5/\text{C}^4,$$

and $P=\sqrt{0.353\times10^8/4.0\times10^9}=0.094$ C/m², or 9.4 µC/cm². Minimising (1) gives $P_f=11.5$ and $P_p=10.9$ µC/cm², with mean 11.2.

A 2% change of threshold has become a change of nearly 20% in polarisation, because $\bar a$ is a small difference of large terms. The correction $\epsilon_ba_fa_p=-0.107\times10^8$ m/F makes $A=-0.460\times10^8$ m/F. From (5), $\langle1/\epsilon\rangle=-0.460\times10^8/(0.9720\times1.0236)=-0.462\times10^8$ m/F. Inserting (4) in the quartic terms gives the coefficient

$$\tfrac12\Big(\frac{1}{0.9720^4}+\frac{7}{1.0236^4}\Big)\times10^9=3.75\times10^9\ \text{J m}^5/\text{C}^4 .$$

Then $D\simeq\sqrt{0.462\times10^8/3.75\times10^9}=0.111$ C/m², close to the minimised mean.

The field in p follows from its equation of state:

$$E_p=a_pP_p+b_pP_p^3\simeq(4.14+0.90)\times10^7\ \text{V/m}=0.50\ \text{MV/cm}.$$

For equal thicknesses $E_f=-E_p$. The potential zigzags by $0.50\times10^8\times2.0\times10^{-9}=0.10$ V.

For the transition temperature at $x=\tfrac12$, equation (2) requires $a_f+a_p=0$:

$$\frac{T-900}{1.5}+\frac{T-30}{0.8}=0\quad\Rightarrow\quad T=\frac{600+37.5}{0.6667+1.25}=333\ \text{K}.$$

Solving $A(T)=0$ numerically gives 343 K. The stack is polar at 300 K with little thermal margin.

### (f) Lateral waves

The gradient energy replaces $a_i$ by $a_i+gk^2$, so $\epsilon_i(k)=\epsilon_b+1/(a_i+gk^2)$. The polarisation may now also vary with $z$ inside a layer. For a potential $\phi(z)\cos kx_\parallel$, $\nabla\cdot\mathbf D=0$ becomes $\epsilon_i\phi''=\epsilon_{x,i}k^2\phi$. Consider the mode whose $P_z$ is even about each layer centre; its potential is odd. Measuring $z$ from each centre,

$$\phi_f=B_f\sin qz,\quad q=k\sqrt{\epsilon_{x,f}/|\epsilon_f|};\qquad \phi_p=B_p\sinh\kappa z,\quad \kappa=k\sqrt{\epsilon_{x,p}/\epsilon_p}.$$

The upper face of f is the lower face of p. Continuity of $\phi$ and of $\epsilon\phi'$ there gives

$$B_f\sin\tfrac{ql_f}2=-B_p\sinh\tfrac{\kappa l_p}2,\qquad \epsilon_fqB_f\cos\tfrac{ql_f}2=\epsilon_p\kappa B_p\cosh\tfrac{\kappa l_p}2 .$$

Dividing the second by the first, with $\epsilon_f=-|\epsilon_f|$,

$$|\epsilon_f|q\cot\tfrac{ql_f}2=\epsilon_p\kappa\coth\tfrac{\kappa l_p}2. \tag{6}$$

For small $k$, use $\cot u\simeq1/u-u/3$ and $\coth u\simeq1/u+u/3$, with $|\epsilon_f|q^2=\epsilon_{x,f}k^2$ and $\epsilon_p\kappa^2=\epsilon_{x,p}k^2$. Halving both sides gives

$$\frac{|\epsilon_f|}{l_f}-\frac{\epsilon_p}{l_p}=\frac{k^2L\langle\epsilon_x\rangle}{12}.$$

Multiply by $l_fl_p/(|\epsilon_f|\epsilon_p)$. The left side becomes $S(k)=\sum_il_i/\epsilon_i(k)$. On the right, the uniform threshold allows $l_f/|\epsilon_f|=l_p/\epsilon_p=s$ at leading order, where $s=xLa_p/(1+\epsilon_ba_p)$. Since $d(1/\epsilon_i)/da_i=(1+\epsilon_ba_i)^{-2}$,

$$S(0)=k^2L\left[\frac{s^2\langle\epsilon_x\rangle}{12}-g\big\langle(1+\epsilon_ba)^{-2}\big\rangle\right].$$

The nonpolar state becomes unstable to uniform polarisation at $S(0)=0$. A positive bracket means that the wave is already unstable at some $S(0)>0$, hence at larger $x$. The bracket vanishes at

$$L^*=\frac{1+\epsilon_ba_p}{xa_p}\sqrt{\frac{12g\langle(1+\epsilon_ba)^{-2}\rangle}{\langle\epsilon_x\rangle}}. \tag{7}$$

At $x=0.555$, $\langle\epsilon_x\rangle=233\epsilon_0$ and the average in the numerator is 1.00. The square root is 1.08 J m²/C², and $L^*=1.08\times1.024/(0.555\times3.812\times10^8)=5.2$ nm.

The 4 nm stack lies below this period. Solving (6) for 300 wave numbers up to nearly $\sqrt{|a_f|/g}$ gave no lateral threshold above $x_{\rm free}$ at 4 nm. At 8 and 16 nm the largest thresholds are 0.67 and 0.83, the latter at a wavelength of 7.3 nm. In thick layers, in-plane fields close the flux of alternating domains, so the ferroelectric no longer has to polarise the whole paraelectric layer. Equation (6) omits gradient energy along $z$; including it with the same $g$ lowers these two thresholds to about 0.63 and 0.81.

### (g) Use for a real film

Each electrode adds a potential drop $\lambda D/\epsilon_0$. Over film thickness $H$ the two add $2\lambda/(\epsilon_0H)$ to $\langle1/\epsilon\rangle$ in (5):

$$\frac{2\lambda}{\epsilon_0H}=\frac{4\times10^{-11}}{8.854\times10^{-12}\times10^{-7}}=0.45\times10^8\ \text{m/F}.$$

Because $\bar a$ rises with $x$ at the rate $a_p-a_f=8.33\times10^8$ m/F, the threshold moves by about $-0.45/8.33=-0.054$. Solving the full series condition gives 0.501. This shift is four times the difference between $x_s$ and $x_{\rm free}$, and it leaves the $x=0.50$ stack almost at the threshold for uniform polarisation. Domains spanning the film largely avoid the electrode penalty. For 25 periods of 4 nm between these electrodes, solving the layer equations of (f) puts the threshold of a lateral wave at $x=0.541$, with a wavelength of about 24 nm. The $x=0.50$ film is therefore expected to form domains, although its period is below $L^*$.

A real counterpart is a PbTiO₃/SrTiO₃ superlattice grown coherently on SrTiO₃. The value $1/(\epsilon_0a_p)\simeq300$ is typical of SrTiO₃ at room temperature, and the model's bulk ferroelectric polarisation, $\sqrt{|a_f|/b_f}=0.67$ C/m², is of the size expected for PbTiO₃. One uncertain input is the linear law for $a_f$, used 600 K below $T_f$. The model also omits rotations of the oxygen octahedra, which can couple to the polarisation at the interfaces of short-period stacks. Other effects, taken one at a time with the remaining settings fixed, are as follows.

- **Strain and temperature.** Moving $T_f$ to 800 or 1000 K changes $x_{\rm free}$ to 0.51 or 0.59. Operating at 250 or 350 K changes it to 0.62 or 0.49.
- **Whole cells.** In a ten-cell period $x$ changes in steps of 0.1, so such a stack cannot resolve $x_s$ from $x_{\rm free}$.
- **Gradients along $z$.** A depth-resolved calculation with the same $g$ gives 0.554. It lies between $x_s$ and $x_{\rm free}$, because the gradient cost vanishes for equal polarisations and is positive otherwise.
- **Breakdown and tunnelling.** For a rough breakdown field of 2 MV/cm, the p layers exceed the limit below $x\simeq0.34$. The 0.10 eV zigzag is far below a rough 3 eV gap, so by itself it does not open interband tunnelling.
- **Fluctuations.** The curvature at the polar minimum is about $2|A|$, so gradient energy alone would give a lateral correlation length $\sqrt{g/2|A|}=1.5$ nm. The in-plane fields of (f) lower the cost of lateral variation and make the curvature rise far more slowly than $gk^2$: long waves give a length of 0.5 to 0.6 nm, and the wave number at which the curvature doubles gives 0.8 to 1.0 nm, while depolarising fields tie neighbouring periods together along $z$. The column below, one period high, is therefore only a rough measure. The minimised well depth is 0.90 meV/nm³. A column of volume $1.47^2\times4.0=8.6$ nm³ has a depth of 7.7 meV, or $0.3\,k_BT$. Summing harmonic fluctuations about the minimum, with gradient energy along $z$ included, gives for the polarisation averaged over one period a mean square of about 4% of $P^2$ for lateral wave numbers up to 1.4 nm⁻¹, and about 8% up to 2.7 nm⁻¹. Averaged over the ferroelectric layer alone, the values are about 7% and 15%. Mean-field values are thus approximate here, and less reliable closer to the threshold. Coefficients fitted at the working temperature would already contain part of this effect.

The rule $l_p<l_f|a_f|/a_p$ is thus a first estimate for uniform polarisation in the ideally shorted periodic stack of (a), with a period below $L^*$. The 100 nm film above departs from that ideal, and domains appear in it first. In the layer equations of (f) they still do when $\lambda$ is reduced to 0.004 nm, with a threshold of 0.548 against 0.544 for uniform polarisation when a whole f layer and a whole p layer meet the electrodes; with half layers at the electrodes the threshold is only 0.545. For uniform polarisation with these parameters, electrodes, strain and temperature matter more than the small inequality of the two polarisations.
